# Quarter-point sampling and defect-band dispersion in a simple cubic supercell: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
RESULT UNDER TEST
In a simple cubic supercell of edge L, the point kQ = (1/4,1/4,1/4) in units
of the reciprocal vectors removes the nearest-neighbour dispersion of an
isolated s-like defect band. With cubic symmetry only images with all-even
indices remain: E(kQ) = T0 - 6 T200 + 12 T220 - 8 T222 + ...

Symbols: T_n Fourier coefficient of the defect band for cell translation n;
N grid points per supercell edge; J = hbar^2/(2 m a^2) grid hopping energy;
x = depth below the host band edge divided by J; U defect strength over J;
g host Green function (H-E)^-1 in units 1/J; kappa decay constant.
Energies inside functions are in units of J unless a name ends in _eV.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import erfc, ive

HBAR2_ME = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
GAMMA, QUARTER, CORNER = (0, 0, 0), (0.25,) * 3, (0.5,) * 3

# Rough values for the regime of In2O3, and a round model depth
cell_edge, mass, gap_eV, permittivity = 1.0, 0.2, 2.9, 9.0
depth_eV, spacing, N = 1.0, 0.25, 8
L = N * spacing
J = HBAR2_ME / (2 * mass * spacing**2)
x0 = depth_eV / J

LOG_STEP = 0.02
TIME = np.exp(np.arange(-36.0, 12.0, LOG_STEP))


@lru_cache(maxsize=None)
def green_sorted(n, x):
    weight = LOG_STEP * TIME * np.exp(-x * TIME)
    for component in n:
        weight = weight * ive(component, 2 * TIME)
    return float(weight.sum())


def green(n, x):
    """Infinite-host Green function from the imaginary-time integral."""
    return green_sorted(tuple(sorted(abs(int(c)) for c in n)), float(x))


def diagonalize(size, k, sites, strength):
    """Lowest level of the explicit supercell matrix at fractional k."""
    index = np.arange(size**3).reshape(size, size, size)
    hop = np.zeros((size**3, size**3), complex)
    for axis in range(3):
        neighbour = np.roll(index, -1, axis)
        hop[index.ravel(), neighbour.ravel()] -= np.exp(
            2j * np.pi * k[axis] / size)
    matrix = hop + hop.conj().T + 6 * np.eye(size**3)
    for site in sites:
        i = index[tuple(c % size for c in site)]
        matrix[i, i] -= strength
    return eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]


def secular(size, k, inverse_strength):
    """Lowest level of a one-site defect from the host band sum."""
    e = [2 - 2 * np.cos(2 * np.pi * (kc + np.arange(size)) / size)
         for kc in k]
    host = (e[0][:, None, None] + e[1][None, :, None]
            + e[2][None, None, :]).ravel()
    return brentq(lambda en: np.mean(1 / (host - en)) - inverse_strength,
                  -50.0, host.min() - 1e-9, xtol=1e-14, rtol=1e-14)


def shift_eV(size, k, edge, m):
    """Supercell level minus isolated level, one-site defect."""
    hopping = HBAR2_ME / (2 * m * (edge / size)**2)
    x = depth_eV / hopping
    return hopping * (secular(size, k, green((0, 0, 0), x)) + x)


def strength_for(sites):
    """Equal site strength that binds the isolated state at the set depth."""
    g = [[green(np.subtract(p, q), x0) for q in sites] for p in sites]
    return 1 / np.linalg.eigvalsh(np.array(g))[-1]


# Isolated level: Green function against a large box with hard walls
one_site = [(0, 0, 0)]
U = strength_for(one_site)
box = 25
line = diags([-np.ones(box - 1), 2 * np.ones(box), -np.ones(box - 1)],
             [-1, 0, 1])
unit = identity(box)
potential = np.zeros(box**3)
potential[box**3 // 2] = -U
box_matrix = (kron(kron(line, unit), unit) + kron(kron(unit, line), unit)
              + kron(kron(unit, unit), line) + diags([potential], [0])).tocsr()
box_level_eV = J * eigsh(box_matrix, k=1, which="SA", tol=1e-10, ncv=40,
                         v0=np.ones(box**3), return_eigenvectors=False)[0]
assert abs(box_level_eV + depth_eV) < 5e-6

# Explicit supercell levels, and the host band sum used for larger sets
levels = {k: diagonalize(N, k, one_site, U)
          for k in (GAMMA, QUARTER, CORNER, (0.25, 0, 0))}
for k, level in levels.items():
    assert abs(level - secular(N, k, 1 / U)) < 1e-10
shift = {k: J * level + depth_eV for k, level in levels.items()}
assert abs(shift[GAMMA]) > 50 * abs(shift[QUARTER])
assert abs(shift[(0.25, 0, 0)]) > 50 * abs(shift[QUARTER])

# Image sum at a general point, and its all-even form at the quarter point
k_general = (0.13, 0.29, 0.41)
x_general = -diagonalize(N, k_general, one_site, U)
image_sum = sum(np.cos(2 * np.pi * np.dot(k_general, n))
                * green(N * np.array(n), x_general)
                for n in product(range(-4, 5), repeat=3))
assert abs(image_sum - 1 / U) < 1e-9
even_sum = sum((-1)**(abs(sum(n)) // 2)
               * green(N * np.array(n), -levels[QUARTER])
               for n in product(range(-4, 5, 2), repeat=3))
assert abs(even_sum - 1 / U) < 1e-10

# First-order remainder from the nearest surviving images
dx = 1e-4 * x0
slope = (green((0, 0, 0), x0 - dx) - green((0, 0, 0), x0 + dx)) / (2 * dx)
first_order_eV = J / slope * (6 * green((2 * N, 0, 0), x0)
                              - 12 * green((2 * N, 2 * N, 0), x0)
                              + 8 * green((2 * N, 2 * N, 2 * N), x0))
assert abs(first_order_eV / shift[QUARTER] - 1) < 0.01

# Fourier coefficients from a mesh that does not contain the quarter point
M = 10
cache = {}
band = np.empty((M, M, M))
for j in product(range(M), repeat=3):
    key = tuple(sorted(min(c, M - c) for c in j))
    if key not in cache:
        cache[key] = J * secular(N, tuple(c / M for c in key), 1 / U)
    band[j] = cache[key]
T = np.fft.fftn(band).real / M**3
fourier_quarter = (T[0, 0, 0] - 6 * T[2, 0, 0] + 12 * T[2, 2, 0]
                   - 8 * T[2, 2, 2] + 6 * T[4, 0, 0])
assert abs(fourier_quarter - J * levels[QUARTER]) < 1e-7
mean_shift = T[0, 0, 0] + depth_eV
assert abs(mean_shift) > abs(shift[QUARTER])
width = shift[CORNER] - shift[GAMMA]
assert abs(12 * abs(T[1, 0, 0]) / width - 1) < 0.1

# Decay of the remainder with cell size
kappa_grid = np.arccosh(1 + x0 / 2) / spacing
q3 = shift_eV(12, QUARTER, 3.0, mass)
q4 = shift_eV(16, QUARTER, 4.0, mass)
assert abs(q4 / q3 / (np.exp(-2 * kappa_grid) * 3 / 4) - 1) < 0.03

# Continuum image equation: grid results approach it as spacing squared
kappa0 = np.sqrt(2 * mass * depth_eV / HBAR2_ME)
images = np.array([n for n in product(range(-5, 6), repeat=3) if any(n)])
distance = L * np.linalg.norm(images, axis=1)


def continuum_shift(k):
    phase = np.cos(2 * np.pi * images @ np.array(k))
    kappa = brentq(lambda q: q - kappa0
                   - np.sum(phase * np.exp(-q * distance) / distance),
                   0.5 * kappa0, 2 * kappa0, xtol=1e-14)
    return depth_eV - HBAR2_ME * kappa**2 / (2 * mass)


continuum = {}
for k in (GAMMA, QUARTER):
    continuum[k] = continuum_shift(k)
    errors = [shift_eV(size, k, L, mass) - continuum[k] for size in (16, 32)]
    assert 3.5 < errors[0] / errors[1] < 4.5

# Non-orthogonal orbitals on a periodic 4x4x4 array of cells
h0, h1, overlap = -1.0, -0.02, 0.01
index = np.arange(64).reshape(4, 4, 4)
adjacency = np.zeros((64, 64))
for axis, step in product(range(3), (1, -1)):
    adjacency[index.ravel(), np.roll(index, step, axis).ravel()] += 1
H_cells = h0 * np.eye(64) + h1 * adjacency
S_cells = np.eye(64) + overlap * adjacency
wave = np.exp(0.5j * np.pi * np.indices((4, 4, 4)).sum(axis=0)).ravel()
assert np.linalg.norm(H_cells @ wave - h0 * S_cells @ wave) < 1e-12
overlap_mean_shift = eigh(H_cells, S_cells, eigvals_only=True).mean() - h0
assert abs(overlap_mean_shift
           / (-6 * overlap * (h1 - overlap * h0)) - 1) < 0.02


# A p-like triplet: sigma coupling 1, pi coupling 0
def p_matrix(shell_square):
    total = np.zeros((3, 3), complex)
    for n in product((-1, 0, 1), repeat=3):
        if np.dot(n, n) == shell_square:
            total += (np.outer(n, n) / shell_square
                      * np.exp(0.5j * np.pi * sum(n)))
    return total


assert np.abs(p_matrix(1)).max() < 1e-12
p_levels = np.linalg.eigvalsh(p_matrix(2))
assert np.allclose(p_levels, [-4, 2, 2])

# Defect elongated along [110]: quarter points are no longer equivalent
pair = [(0, 0, 0), (1, 1, 0)]
U_pair = strength_for(pair)
QUARTER_FLIPPED = (-0.25, 0.25, 0.25)
mesh = 5
pair_band = np.empty((mesh,) * 3)
for j in product(range(mesh), repeat=3):
    pair_band[j] = diagonalize(6, np.array(j) / mesh, pair, U_pair)
T_pair = np.fft.fftn(pair_band).real / mesh**3
split_small = (diagonalize(6, QUARTER, pair, U_pair)
               - diagonalize(6, QUARTER_FLIPPED, pair, U_pair))
split_formula = -4 * (T_pair[1, 1, 0] - T_pair[1, -1, 0])
assert abs(split_formula / split_small - 1) < 0.10
pair_shift = {k: J * diagonalize(N, k, pair, U_pair) + depth_eV
              for k in (GAMMA, QUARTER, QUARTER_FLIPPED)}
assert abs(pair_shift[QUARTER] - pair_shift[QUARTER_FLIPPED]) > 1e-5
assert abs(J * diagonalize(N, QUARTER_FLIPPED, one_site, U)
           + depth_eV - shift[QUARTER]) < 1e-9

# Cubic defect of finite extent: centre and six neighbours
cluster = [(0, 0, 0), (1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0),
           (0, 0, 1), (0, 0, -1)]
U_cluster = strength_for(cluster)
cluster_shift = {k: J * diagonalize(N, k, cluster, U_cluster) + depth_eV
                 for k in (GAMMA, QUARTER)}
assert abs(cluster_shift[GAMMA]) > 10 * abs(cluster_shift[QUARTER])

# Lighter tunnelling mass in the gap, host reference and charged images
mass_gap = mass * (1 - depth_eV / gap_eV)
host_quarter_eV = 3 * J * (2 - 2 * np.cos(np.pi / (2 * N)))


def image_constant(eta):
    """Ewald constant of a unit cubic lattice in a neutral background."""
    n = np.array([v for v in product(range(-6, 7), repeat=3) if any(v)])
    r = np.linalg.norm(n, axis=1)
    wave_sum = np.sum(np.exp(-(np.pi * r / eta)**2) / (np.pi * r**2))
    return -(np.sum(erfc(eta * r) / r) + wave_sum
             - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)


alpha = image_constant(2.0)
assert abs(alpha - image_constant(2.5)) < 1e-10
image_eV = alpha * COULOMB / (2 * permittivity * L)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("rough cubic cell edge", cell_edge, "nm", 1)
show("rough electron mass", mass, "m_e", 2)
show("rough band gap", gap_eV, "eV", 1)
show("rough static permittivity", permittivity, "", 1)
show("model level depth", depth_eV, "eV", 2)
show("grid spacing", spacing, "nm", 2)
show("main supercell edge L", L, "nm", 2)
print(f"atoms in main cell: {80 * round((L / cell_edge)**3)}")
print(f"defect density in main cell: {1e21 / L**3:.3e} cm^-3")
show("grid hopping energy J", J, "eV")
show("defect strength U*J", U * J, "eV")
show("continuum kappa0", kappa0, "nm^-1")
show("grid kappa along axis", kappa_grid, "nm^-1")
show("hard-wall box level", box_level_eV, "eV", 6)
print("Shifts are supercell level minus isolated level")
show("shift at Gamma", 1e3 * shift[GAMMA], "meV")
show("shift at (1/4,0,0)", 1e3 * shift[(0.25, 0, 0)], "meV")
show("shift at kQ", 1e3 * shift[QUARTER], "meV")
show("shift at zone corner", 1e3 * shift[CORNER], "meV")
show("shift of band mean", 1e3 * mean_shift, "meV")
show("first-order shift at kQ", 1e3 * first_order_eV, "meV")
show("ratio |Gamma/kQ| shift", abs(shift[GAMMA] / shift[QUARTER]), "", 1)
show("band width", 1e3 * width, "meV")
for n in ((1, 0, 0), (1, 1, 0), (1, 1, 1), (2, 0, 0), (2, 2, 0)):
    show("T" + "".join(map(str, n)), 1e3 * T[n], "meV", 5)
show("continuum shift at Gamma", 1e3 * continuum[GAMMA], "meV")
show("continuum shift at kQ", 1e3 * continuum[QUARTER], "meV")
for size, edge in ((4, 1.0), (12, 3.0)):
    show(f"L={edge:.0f} nm, shift at Gamma",
         1e3 * shift_eV(size, GAMMA, edge, mass), "meV")
    show(f"L={edge:.0f} nm, shift at kQ",
         1e3 * shift_eV(size, QUARTER, edge, mass), "meV", 5)
show("overlap model: h0", h0, "eV", 2)
show("overlap model: h1", h1, "eV", 2)
show("overlap model: s", overlap, "", 2)
show("overlap model: mean - h0", 1e3 * overlap_mean_shift, "meV")
show("p triplet splitting / (sigma-pi)", p_levels[-1] - p_levels[0])
show("[110] pair, Gamma shift", 1e3 * pair_shift[GAMMA], "meV")
show("[110] pair, (+++)/4 shift", 1e3 * pair_shift[QUARTER], "meV")
show("[110] pair, (-++)/4 shift", 1e3 * pair_shift[QUARTER_FLIPPED], "meV")
show("7-site defect, Gamma shift", 1e3 * cluster_shift[GAMMA], "meV")
show("7-site defect, kQ shift", 1e3 * cluster_shift[QUARTER], "meV")
show("tunnelling mass in gap", mass_gap, "m_e")
show("lighter mass, Gamma shift",
     1e3 * shift_eV(N, GAMMA, L, mass_gap), "meV")
show("lighter mass, kQ shift",
     1e3 * shift_eV(N, QUARTER, L, mass_gap), "meV")
show("bare host state at kQ above edge", host_quarter_eV, "eV")
show("cubic image constant", alpha)
show("image energy, charge 1", image_eV, "eV")
show("image energy, charge 2", 4 * image_eV, "eV")
print("no test failed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 176, in <module>
    assert 3.5 < errors[0] / errors[1] < 4.5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failed assertion assumed that the grid result approaches the continuum image equation as the square of the spacing a. That is wrong: a one-site defect has a finite effective range proportional to a, so its leading error is linear in a, with a quadratic part mixed in. The program now removes both orders by extrapolating from three grids and requires agreement with the continuum shifts within 1%, a tolerance that covers the remaining cubic error. A new assertion checks that the finite-range correction halves with the spacing; the grid of the worked example is unchanged, so its numbers keep this correction, whose size is now printed.

The change:

```diff
@@ -50,4 +50,10 @@
 
 
+def green_slope(x):
+    """Rate at which the on-site Green function falls with depth."""
+    dx = 1e-4 * x
+    return (green((0, 0, 0), x - dx) - green((0, 0, 0), x + dx)) / (2 * dx)
+
+
 def diagonalize(size, k, sites, strength):
     """Lowest level of the explicit supercell matrix at fractional k."""
@@ -125,9 +131,7 @@
 
 # First-order remainder from the nearest surviving images
-dx = 1e-4 * x0
-slope = (green((0, 0, 0), x0 - dx) - green((0, 0, 0), x0 + dx)) / (2 * dx)
-first_order_eV = J / slope * (6 * green((2 * N, 0, 0), x0)
-                              - 12 * green((2 * N, 2 * N, 0), x0)
-                              + 8 * green((2 * N, 2 * N, 2 * N), x0))
+first_order_eV = J / green_slope(x0) * (
+    6 * green((2 * N, 0, 0), x0) - 12 * green((2 * N, 2 * N, 0), x0)
+    + 8 * green((2 * N, 2 * N, 2 * N), x0))
 assert abs(first_order_eV / shift[QUARTER] - 1) < 0.01
 
@@ -156,5 +160,5 @@
 assert abs(q4 / q3 / (np.exp(-2 * kappa_grid) * 3 / 4) - 1) < 0.03
 
-# Continuum image equation: grid results approach it as spacing squared
+# Continuum image equation for a defect of zero range
 kappa0 = np.sqrt(2 * mass * depth_eV / HBAR2_ME)
 images = np.array([n for n in product(range(-5, 6), repeat=3) if any(n)])
@@ -170,9 +174,19 @@
 
 
-continuum = {}
+def range_correction(a):
+    """Relative change of the Green-function slope from its zero-range form."""
+    x = depth_eV * 2 * mass * a**2 / HBAR2_ME
+    return 8 * np.pi * np.sqrt(x) * green_slope(x) - 1
+
+
+# A one-site defect has a range proportional to the spacing, so the grid
+# error starts at first order; three grids remove first and second order.
+assert 1.8 < range_correction(L / 64) / range_correction(L / 128) < 2.2
+continuum, extrapolated = {}, {}
 for k in (GAMMA, QUARTER):
     continuum[k] = continuum_shift(k)
-    errors = [shift_eV(size, k, L, mass) - continuum[k] for size in (16, 32)]
-    assert 3.5 < errors[0] / errors[1] < 4.5
+    s16, s32, s64 = [shift_eV(size, k, L, mass) for size in (16, 32, 64)]
+    extrapolated[k] = (s16 - 6 * s32 + 8 * s64) / 3
+    assert abs(extrapolated[k] / continuum[k] - 1) < 0.01
 
 # Non-orthogonal orbitals on a periodic 4x4x4 array of cells
@@ -282,4 +296,8 @@
 show("continuum shift at Gamma", 1e3 * continuum[GAMMA], "meV")
 show("continuum shift at kQ", 1e3 * continuum[QUARTER], "meV")
+show("extrapolated grid, Gamma", 1e3 * extrapolated[GAMMA], "meV")
+show("extrapolated grid, kQ", 1e3 * extrapolated[QUARTER], "meV")
+show("finite-range correction, example grid",
+     100 * range_correction(spacing), "%", 2)
 for size, edge in ((4, 1.0), (12, 3.0)):
     show(f"L={edge:.0f} nm, shift at Gamma",
```

The mended program passes:

```
rough cubic cell edge: 1.0 nm
rough electron mass: 0.20 m_e
rough band gap: 2.9 eV
rough static permittivity: 9.0
model level depth: 1.00 eV
grid spacing: 0.25 nm
main supercell edge L: 2.00 nm
atoms in main cell: 640
defect density in main cell: 1.250e+20 cm^-3
grid hopping energy J: 3.0480 eV
defect strength U*J: 14.8656 eV
continuum kappa0: 2.2912 nm^-1
grid kappa along axis: 2.2609 nm^-1
hard-wall box level: -1.000000 eV
Shifts are supercell level minus isolated level
shift at Gamma: -31.9286 meV
shift at (1/4,0,0): -19.5299 meV
shift at kQ: 0.1443 meV
shift at zone corner: 23.9313 meV
shift of band mean: 0.2490 meV
first-order shift at kQ: 0.1443 meV
ratio |Gamma/kQ| shift: 221.2
band width: 55.8599 meV
T100: -4.58821 meV
T110: -0.36398 meV
T111: -0.05693 meV
T200: 0.01793 meV
T220: 0.00025 meV
continuum shift at Gamma: -31.2853 meV
continuum shift at kQ: 0.1329 meV
extrapolated grid, Gamma: -31.2720 meV
extrapolated grid, kQ: 0.1328 meV
finite-range correction, example grid: 5.31 %
L=1 nm, shift at Gamma: -574.3191 meV
L=1 nm, shift at kQ: 23.93132 meV
L=3 nm, shift at Gamma: -2.0485 meV
L=3 nm, shift at kQ: 0.00107 meV
overlap model: h0: -1.00 eV
overlap model: h1: -0.02 eV
overlap model: s: 0.01
overlap model: mean - h0: 0.6010 meV
p triplet splitting / (sigma-pi): 6.0000
[110] pair, Gamma shift: -45.7648 meV
[110] pair, (+++)/4 shift: 0.4826 meV
[110] pair, (-++)/4 shift: -0.1184 meV
7-site defect, Gamma shift: -59.7891 meV
7-site defect, kQ shift: 0.2146 meV
tunnelling mass in gap: 0.1310 m_e
lighter mass, Gamma shift: -91.9802 meV
lighter mass, kQ shift: 0.9300 meV
bare host state at kQ above edge: 0.3514 eV
cubic image constant: 2.8373
image energy, charge 1: 0.1135 eV
image energy, charge 2: 0.4540 eV
no test failed
```
